# Permittivity from charged defects in equal-volume cells: the quadrupole bias: a numerical check

```python
"""Permittivity from charged-defect energies in equal-volume cells A and B.
Result under test, with C = e^2/(4 pi eps0), defect charge q, quadrupole Q:
  eps_est = C q^2 (vA - vB) / (2 (EA - EB)) = eps / (1 + s),
  s = Q (wA - wB) / (q (vA - vB)).
v: Madelung potential of a unit point-charge lattice with background;
w: traceless part of the second derivative of the image potential, taken
along the defect axis; Q = M_parallel - M_perpendicular (second moments).
Energies are explicit reciprocal sums for a smeared defect in a medium with
wave-vector-dependent screening. Lengths in nm, energies in eV, charge in e.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.special import erfc

COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # eV nm

# Rough typical parameters for a self-trapped hole in CaF2
a_lat = 0.546          # cubic lattice constant
eps = 2.04             # electronic permittivity
pair_length = 0.19     # F-F distance in the trapped-hole pair
sigma = 0.06           # Gaussian smearing of the charges
screen_length = 0.04   # length over which screening builds up
q = 1.0
site = a_lat / 4       # distance of the regular F sites from the centre
half_pair = pair_length / 2
Q = 2 * site**2 - half_pair**2
K_CUT = 100.0
X, Y, Z = np.eye(3)


def lattice_points(vectors, radius):
    """All nonzero lattice points inside a sphere."""
    dual = np.linalg.inv(vectors).T
    top = np.floor(radius * np.linalg.norm(dual, axis=1)).astype(int) + 1
    grids = np.meshgrid(*[np.arange(-t, t + 1) for t in top], indexing="ij")
    points = np.stack([g.ravel() for g in grids], axis=1) @ vectors
    r2 = np.sum(points**2, axis=1)
    return points[(r2 > 1e-12) & (r2 < radius**2)]


def madelung(vectors, split=1.0):
    """Ewald sums: image potential v and its second-derivative matrix W."""
    vol = abs(np.linalg.det(vectors))
    eta = split * np.sqrt(np.pi) / vol**(1 / 3)
    R = lattice_points(vectors, 6.5 / eta)
    G = lattice_points(2 * np.pi * np.linalg.inv(vectors).T, 13 * eta)
    r = np.linalg.norm(R, axis=1)
    g2 = np.sum(G**2, axis=1)
    gauss = np.exp(-(eta * r)**2) / np.sqrt(np.pi)
    weight = 4 * np.pi / vol * np.exp(-g2 / (4 * eta**2)) / g2
    v = (np.sum(erfc(eta * r) / r) - 2 * eta / np.sqrt(np.pi)
         + np.sum(weight) - np.pi / (vol * eta**2))
    d1 = -erfc(eta * r) / r**2 - 2 * eta * gauss / r
    d2 = (2 * erfc(eta * r) / r**3 + 4 * eta * gauss / r**2
          + 4 * eta**3 * gauss)
    W = np.eye(3) * (np.sum(d1 / r) + 4 * eta**3 / (3 * np.sqrt(np.pi)))
    W += (R * ((d2 - d1 / r) / r**2)[:, None]).T @ R
    W -= (G * weight[:, None]).T @ G
    return v, W


def traceless(W):
    return W - np.eye(3) * np.trace(W) / 3


def layer_sums(c):
    """v and W_zz of a 1 x 1 x c lattice, summed plane by plane."""
    def square_sum(s):     # sum of 1/R^(2s) over a square lattice, continued
        beta = mp.mpf(4)**(-s) * (mp.zeta(s, 0.25) - mp.zeta(s, 0.75))
        return float(4 * mp.zeta(s) * beta)
    g = np.linalg.norm(lattice_points(2 * np.pi * np.eye(2), 70.0), axis=1)
    others = 2 / np.expm1(g * c)
    v = square_sum(0.5) + np.pi * c / 3 + np.sum(2 * np.pi / g * others)
    wzz = (4 * np.pi / c - square_sum(1.5)
           + np.sum(2 * np.pi * g * others))
    return v, wzz


def screened_density(k2, k_axis, length, axial):
    """|rho(k)|^2 / eps(k) for the smeared defect."""
    shape = 1.0
    if axial:
        shape = 2 * np.cos(k_axis * site) - np.cos(k_axis * half_pair)
    x = k2 * length**2
    inverse_eps = 1 / eps + (1 - 1 / eps) * x / (1 + x)
    return q**2 * shape**2 * np.exp(-k2 * sigma**2) * inverse_eps


def cell_energy(vectors, axis, length=screen_length, axial=True, cut=K_CUT):
    vol = abs(np.linalg.det(vectors))
    G = lattice_points(2 * np.pi * np.linalg.inv(vectors).T, cut)
    g2 = np.sum(G**2, axis=1)
    f = screened_density(g2, G @ axis, length, axial)
    return COULOMB * 2 * np.pi / vol * np.sum(f / g2)


def isolated_energy():
    xk, wk = np.polynomial.legendre.leggauss(240)
    xm, wm = np.polynomial.legendre.leggauss(80)
    k, wk = (xk + 1) * K_CUT / 2, wk * K_CUT / 2
    mu, wm = (xm + 1) / 2, wm / 2
    f = screened_density(k[:, None]**2, k[:, None] * mu, screen_length, True)
    return COULOMB / np.pi * (wk @ f @ wm)


def cells(n):
    A = a_lat * np.diag([n, n, 2 * n]).astype(float)
    B = a_lat * n * np.array([[1.0, 1, 0], [-1, 1, 0], [0, 0, 1]])
    return A, B


# Lattice constants of the images: Ewald against layer sums
for c in (1 / np.sqrt(2), 1.0, 2.0):
    box = np.diag([1.0, 1.0, c])
    v, W = madelung(box)
    v_layer, wzz_layer = layer_sums(c)
    assert abs(v - v_layer) < 1e-8 and abs(W[2, 2] - wzz_layer) < 1e-7
    assert abs(np.trace(W) - 4 * np.pi / c) < 1e-8
    assert abs(v - madelung(box, 1.2)[0]) < 1e-9
v_cube, W_cube = madelung(np.eye(3))
assert np.max(np.abs(traceless(W_cube))) < 1e-8


def tetragonal(ratio):
    """Shifts of v and w_zz from the cube at unit volume."""
    edge = ratio**(-1 / 3)
    v, W = madelung(np.diag([edge, edge, edge * ratio]))
    return v - v_cube, traceless(W)[2, 2]


dv1, dw1 = tetragonal(np.exp(0.02))
dv2, dw2 = tetragonal(np.exp(0.04))
assert abs(dv2 / dv1 - 4) < 0.3 and abs(dw2 / dw1 - 2) < 0.1
dv_near, dw_near = tetragonal(1.1)
dv_far, dw_far = tetragonal(2.0)
assert abs(dw_near / dv_near) > abs(dw_far / dv_far)

print(f"e^2/(4 pi eps0) = {COULOMB:.5f} eV nm")
print(f"lattice constant = {a_lat} nm, F-F pair = {pair_length} nm")
print(f"smearing = {sigma} nm, screening length = {screen_length} nm")
print(f"input permittivity = {eps}, charge = {q:.0f} e")
print(f"bare quadrupole Q = {Q:.5f} e nm^2")
print(f"cube: v V^(1/3) = {v_cube:.6f}")
print(f"|dw/dv| at V=1, cube with c/a=1.1: {abs(dw_near / dv_near):.2f}")
print(f"|dw/dv| at V=1, cube with c/a=2.0: {abs(dw_far / dv_far):.2f}")

E_inf = isolated_energy()
trace_M = 3 * q * sigma**2 + Q
beta = (1 - 1 / eps) * screen_length**2
K = 2 * np.pi * q * trace_M / (3 * eps) - 2 * np.pi * q**2 * beta
print(f"isolated model energy = {E_inf:.5f} eV")
print(f"isotropic coefficient C K = {COULOMB * K:.5f} eV nm^3")

results = {}
for n in (2, 3, 4):
    pair = cells(n)
    V = abs(np.linalg.det(pair[0]))
    assert abs(V - abs(np.linalg.det(pair[1]))) < 1e-10
    v, w, Ez, Ex, remainder = [], [], [], [], []
    for cell in pair:
        v_cell, W_cell = madelung(cell)
        w_cell = traceless(W_cell)
        e_z, e_x, e_y = [cell_energy(cell, axis) for axis in (Z, X, Y)]
        assert abs(e_x - e_y) < 1e-9
        for axis, energy in ((Z, e_z), (X, e_x)):
            w_axis = axis @ w_cell @ axis
            expansion = E_inf + COULOMB * (
                (q**2 * v_cell + q * Q * w_axis) / (2 * eps) + K / V)
            remainder.append(energy - expansion)
        v.append(v_cell)
        w.append(w_cell[2, 2])
        Ez.append(e_z)
        Ex.append(e_x)
    dv, dw = v[0] - v[1], w[0] - w[1]
    s = Q * dw / (q * dv)
    naive = COULOMB * q**2 * dv / (2 * (Ez[0] - Ez[1]))
    mean = (np.array(Ez) + 2 * np.array(Ex)) / 3
    averaged = COULOMB * q**2 * dv / (2 * (mean[0] - mean[1]))
    Q_found = 4 * averaged * (Ez[0] - Ex[0]) / (3 * COULOMB * q * w[0])
    results[n] = dict(V=V, dv=dv, dw=dw, s=s, naive=naive, avg=averaged,
                      Q=Q_found, rem=remainder, dE=Ez[0] - Ez[1])
    print(f"n={n}: V = {V:.4f} nm^3, perfect cell {24 * n**3} atoms")
    print(f"  v_A, v_B = {v[0]:.5f}, {v[1]:.5f} 1/nm")
    print(f"  w_A, w_B (zz) = {w[0]:.5f}, {w[1]:.5f} 1/nm^3")
    print(f"  axis z: E_A, E_B = {Ez[0]:.5f}, {Ez[1]:.5f} eV")
    print(f"  axis x: E_A, E_B = {Ex[0]:.5f}, {Ex[1]:.5f} eV")
    print(f"  E_A-E_B (axis z) = {1e3 * (Ez[0] - Ez[1]):.3f} meV")
    print(f"  axis mean: E_A-E_B = {1e3 * (mean[0] - mean[1]):.3f} meV")
    print(f"  s = {s:.4f}, eps naive = {naive:.4f}, "
          f"predicted = {eps / (1 + s):.4f}")
    print(f"  eps axis mean = {averaged:.4f}, Q found = {Q_found:.5f} e nm^2")

# Size of the expansion's remainder, bias law and cures
small, mid, large = results[2], results[3], results[4]
order = np.log(abs(mid["rem"][0] / large["rem"][0])) / np.log(4 / 3)
assert abs(order - 5) < 0.3
assert max(np.abs(large["rem"])) < 5e-4
assert abs(large["naive"] * (1 + large["s"]) / eps - 1) < 0.01
assert abs(small["naive"] * (1 + small["s"]) / eps - 1) < 0.06
assert abs(large["naive"] / eps - 1) > 0.05
assert abs(large["avg"] / eps - 1) < 0.005
assert abs(small["avg"] / eps - 1) < 0.05
assert abs(large["Q"] / Q - 1) < 0.05
x3, x4 = mid["V"]**(-2 / 3), large["V"]**(-2 / 3)
y3, y4 = 1 / mid["naive"], 1 / large["naive"]
extrapolated = 1 / (y4 - x4 * (y3 - y4) / (x3 - x4))
assert abs(extrapolated / eps - 1) < 0.02
print(f"remainder (A, axis z), n=4: {1e3 * large['rem'][0]:.4f} meV")
print(f"remainder falls as L^-p, p = {order:.3f}")
print(f"eps extrapolated from n=3,4 = {extrapolated:.4f}")

# Without the quadrupole the naive estimate must return the input
A, B = cells(2)
round_dE = (cell_energy(A, Z, axial=False) - cell_energy(B, Z, axial=False))
eps_round = COULOMB * q**2 * small["dv"] / (2 * round_dE)
assert abs(eps_round - eps) < 1e-5
print(f"eps naive without quadrupole, n=2 = {eps_round:.6f}")

# A changed screening length moves each energy but not the difference
EA_short = cell_energy(A, Z, length=screen_length / 2)
EB_short = cell_energy(B, Z, length=screen_length / 2)
shift_one = EA_short - cell_energy(A, Z)
shift_dE = EA_short - EB_short - small["dE"]
assert abs(shift_one) > 0.01 and abs(shift_dE) < 1e-6
print(f"halved screening length: E_A shifts {shift_one:.4f} eV")
print(f"  and E_A-E_B shifts {shift_dE:.1e} eV")

cut_shift = cell_energy(A, Z, cut=1.25 * K_CUT) - cell_energy(A, Z)
assert abs(cut_shift) < 1e-8
print(f"cutoff {K_CUT:.0f} to {1.25 * K_CUT:.0f} 1/nm: {cut_shift:.1e} eV")

# Rough sizes of effects outside the model
noise = 0.001 / abs(large["dE"])
s_more = 1.2 * large["s"]
eps_more = eps / (1 + s_more)
depth = 3.0            # eV, rough depth of the hole level
decay = np.sqrt(2 * const.m_e * depth * const.e) / const.hbar * 1e-9
overlap = depth * np.exp(-decay * 2 * a_lat)
eps_static, elastic_dipole, modulus_GPa = 6.8, 5.0, 100.0
modulus = modulus_GPa * 1e9 / const.e * 1e-27
elastic = elastic_dipole**2 / (modulus * large["V"])
relaxed_dE = COULOMB * q**2 * large["dv"] / (2 * eps_static)
print(f"1 meV error in E_A-E_B, n=4: {100 * noise:.2f} % of eps")
print(f"Q larger by 20 %, n=4: predicted eps = {eps_more:.4f}")
print(f"hole-tail overlap, depth {depth} eV, n=2: {1e3 * overlap:.3f} meV")
print(f"relaxed ions: rough static eps {eps_static}, elastic dipole "
      f"{elastic_dipole} eV, {modulus_GPa:.0f} GPa")
print(f"  n=4: monopole difference {1e3 * relaxed_dE:.2f} meV, "
      f"elastic scale {1e3 * elastic:.2f} meV")
print("all assertions hold")
```

Printed output:

```
e^2/(4 pi eps0) = 1.43996 eV nm
lattice constant = 0.546 nm, F-F pair = 0.19 nm
smearing = 0.06 nm, screening length = 0.04 nm
input permittivity = 2.04, charge = 1 e
bare quadrupole Q = 0.02824 e nm^2
cube: v V^(1/3) = -2.837297
|dw/dv| at V=1, cube with c/a=1.1: 134.45
|dw/dv| at V=1, cube with c/a=2.0: 17.24
isolated model energy = 2.71223 eV
isotropic coefficient C K = 0.05033 eV nm^3
n=2: V = 2.6043 nm^3, perfect cell 192 atoms
  v_A, v_B = -1.65370, -1.97696 1/nm
  w_A, w_B (zz) = -3.71973, 2.05564 1/nm^3
  axis z: E_A, E_B = 2.11331, 2.05744 eV
  axis x: E_A, E_B = 2.17011, 2.02405 eV
  E_A-E_B (axis z) = 55.871 meV
  axis mean: E_A-E_B = 115.995 meV
  s = -0.5045, eps naive = 4.1658, predicted = 4.1173
  eps axis mean = 2.0065, Q found = 0.02837 e nm^2
n=3: V = 8.7897 nm^3, perfect cell 648 atoms
  v_A, v_B = -1.10247, -1.31798 1/nm
  w_A, w_B (zz) = -1.10214, 0.60908 1/nm^3
  axis z: E_A, E_B = 2.31821, 2.25927 eV
  axis x: E_A, E_B = 2.33482, 2.24983 eV
  E_A-E_B (axis z) = 58.944 meV
  axis mean: E_A-E_B = 76.308 meV
  s = -0.2242, eps naive = 2.6324, predicted = 2.6297
  eps axis mean = 2.0334, Q found = 0.02838 e nm^2
n=4: V = 20.8347 nm^3, perfect cell 1536 atoms
  v_A, v_B = -0.82685, -0.98848 1/nm
  w_A, w_B (zz) = -0.46497, 0.25695 1/nm^3
  axis z: E_A, E_B = 2.41827, 2.36843 eV
  axis x: E_A, E_B = 2.42525, 2.36451 eV
  E_A-E_B (axis z) = 49.837 meV
  axis mean: E_A-E_B = 57.104 meV
  s = -0.1261, eps naive = 2.3350, predicted = 2.3344
  eps axis mean = 2.0379, Q found = 0.02833 e nm^2
remainder (A, axis z), n=4: 0.0805 meV
remainder falls as L^-p, p = 4.964
eps extrapolated from n=3,4 = 2.0389
eps naive without quadrupole, n=2 = 2.040000
halved screening length: E_A shifts -0.2195 eV
  and E_A-E_B shifts 7.5e-09 eV
cutoff 100 to 125 1/nm: 4.4e-16 eV
1 meV error in E_A-E_B, n=4: 2.01 % of eps
Q larger by 20 %, n=4: predicted eps = 2.4038
hole-tail overlap, depth 3.0 eV, n=2: 0.186 meV
relaxed ions: rough static eps 6.8, elastic dipole 5.0 eV, 100 GPa
  n=4: monopole difference 17.11 meV, elastic scale 1.92 meV
all assertions hold
```
